# When the mixed 3x1 hydride appears on silicon (100): a numerical check

```python
"""Mixed 3x1 hydride on Si(100): when does it appear as hydrogen is added?

Result under test: with free energies per 1x1 cell f_M (monohydride 2x1),
f_X (mixed 3x1), f_D (dihydride 1x1) and H coverages 1, 4/3, 2, the 3x1
phase has a window in hydrogen chemical potential mu if and only if
    delta = 2/3 f_M + 1/3 f_D - f_X > 0,
and the window runs from mu_MD - 3 delta to mu_MD + 3/2 delta,
where mu_MD = f_D - f_M. Energies are in eV.
Row model: M is a monohydride dimer (2 sites, 2 H), D a dihydride
(1 site, 2 H); Delta = eps_MM + eps_DD - 2 eps_MD = 3 delta.
"""
from itertools import product
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

rng = np.random.default_rng(7)
COVERAGE = np.array([1.0, 4.0 / 3.0, 2.0])


def window_formula(f_m, f_x, f_d):
    delta = 2 * f_m / 3 + f_d / 3 - f_x
    mu_md = f_d - f_m
    return delta, mu_md - 3 * delta, mu_md + 1.5 * delta


# Test 1: direct minimisation over the three phases, random free energies
mu_scan = np.linspace(-3.6, 3.6, 7201)
step = mu_scan[1] - mu_scan[0]
seen = {True: 0, False: 0}
for _ in range(1500):
    f = rng.uniform(-1, 0, 3)
    delta, low, high = window_formula(*f)
    if abs(high - low) < 3 * step:
        continue  # window narrower than the scan can resolve
    lowest = np.argmin(f[:, None] - COVERAGE[:, None] * mu_scan, axis=0)
    where = mu_scan[lowest == 1]
    assert (where.size > 0) == (delta > 0)
    seen[bool(delta > 0)] += 1
    if delta > 0:
        assert abs(where[0] - low) < 1.01 * step
        assert abs(where[-1] - high) < 1.01 * step
assert min(seen.values()) > 100

# Worked example: round model parameters
T = 400.0
kT = const.k * T / const.e
f_M, f_X, f_D = -0.70, -0.69, -0.60
delta, mu_1, mu_2 = window_formula(f_M, f_X, f_D)
mu_MD = f_D - f_M
Delta = 3 * delta
# the clean surface has grand potential zero and must lie higher
clean_margin = -max(f_X - COVERAGE[1] * mu_1, f_X - COVERAGE[1] * mu_2)
assert clean_margin > 0

# Counterexample: 3x1 above the chord
f_X_bad = -0.66
delta_bad = window_formula(f_M, f_X_bad, f_D)[0]
fine = np.linspace(-0.5, 0.7, 12001)
gap = (f_X_bad - COVERAGE[1] * fine
       - np.minimum(f_M - fine, f_D - 2 * fine))
assert gap.min() > 0
assert abs(gap.min() + delta_bad) < 1e-4
assert abs(fine[np.argmin(gap)] - mu_MD) < 2e-4


# Row model: contacts are counted by walking round each periodic sequence
def count_contacts(seq):
    n = len(seq)
    pairs = [seq[i] + seq[(i + 1) % n] for i in range(n)]
    second = sum(seq[i] == 'D' and seq[(i + 2) % n] == 'D'
                 for i in range(n))
    return [seq.count('M'), seq.count('D'), pairs.count('MM'),
            pairs.count('MD') + pairs.count('DM'), pairs.count('DD'),
            second]


table = np.array([count_contacts(''.join(s)) for n in range(1, 9)
                  for s in product('MD', repeat=n)], dtype=float)
sites = 2 * table[:, 0] + table[:, 1]
theta_seq = 2 * (table[:, 0] + table[:, 1]) / sites


def ground_coverages(parameters, mu_values):
    energy = table @ np.array(parameters) / sites
    omega = energy[:, None] - theta_seq[:, None] * mu_values
    return np.round(theta_seq[np.argmin(omega, axis=0)], 6)


# Test 2: random contact energies, all sequences of up to 8 units
three = {1.0, round(4 / 3, 6), 2.0}
row_seen = {True: 0, False: 0}
for _ in range(150):
    e_m, e_d = rng.uniform(-1, 0, 2)
    mm, md, dd = rng.uniform(-0.1, 0.1, 3)
    contrast = mm + dd - 2 * md
    if abs(contrast) < 0.006:
        continue  # too narrow for the scan
    centre = (e_d + dd) - (e_m + mm) / 2
    found = ground_coverages([e_m, e_d, mm, md, dd, 0.0],
                             np.linspace(centre - 0.5, centre + 0.5, 400))
    assert set(found) == (three if contrast > 0 else {1.0, 2.0})
    row_seen[bool(contrast > 0)] += 1
assert min(row_seen.values()) > 20

# Example in the row model: only neighbouring dihydrides repel
eps_DD = Delta
e_M, e_D = 2 * f_M, f_D - eps_DD
mu_row = np.linspace(-0.2, 0.3, 5000)
row_step = mu_row[1] - mu_row[0]


def edges(coverages):
    i = np.flatnonzero(np.diff(coverages))
    return (mu_row[i] + mu_row[i + 1]) / 2


row_edges = edges(ground_coverages([e_M, e_D, 0, 0, eps_DD, 0], mu_row))
assert np.allclose(row_edges, [mu_1, mu_2], atol=row_step)

# Test 3: second-neighbour repulsion adds longer periods
v = 0.010
cov_v = ground_coverages([e_M, e_D, 0, 0, eps_DD, v], mu_row)
assert set(cov_v) == {1.0, 1.2, round(4 / 3, 6), 1.5, 2.0}
edges_v = edges(cov_v)
expected_v = mu_MD + np.array([-Delta, -Delta + 2.5 * v,
                               (Delta - v) / 2, (Delta + 3 * v) / 2])
assert np.allclose(edges_v, expected_v, atol=row_step)
width_5, width_3, width_4 = np.diff(edges_v)


# Thermal disorder: site transfer matrix, strips of L cells act as one
def site_matrix(m, contrast, length):
    y = np.exp(length * m / kT)
    c = np.exp(length * contrast / (2 * kT))
    # states: dihydride, first dimer site, second dimer site
    return np.array([[y, c, 0], [0, 0, 1], [c * y, 1, 0]])


def tilings(n):
    if n == 0:
        return ['']
    out = ['D' + s for s in tilings(n - 1)]
    if n >= 2:
        out += ['M' + s for s in tilings(n - 2)]
    return out


# Test 4: explicit sum over every arrangement of a 12-site ring
ring, mu_test = 12, 0.06
weights, d_fraction = [], []
for seq in tilings(ring):
    c = count_contacts(seq)
    energy = np.dot(c, [e_M, e_D, 0, 0, eps_DD, 0])
    omega = energy - mu_test * 2 * (c[0] + c[1]) - ring * (f_M - mu_test)
    # a dimer over the origin can sit in two registers
    weights.append((2 if seq[0] == 'M' else 1) * np.exp(-omega / kT))
    d_fraction.append(c[1] / ring)
weights = np.array(weights)


def log_trace(m):
    return np.log(np.trace(np.linalg.matrix_power(
        site_matrix(m, Delta, 1), ring)))


m_test, h = mu_test - mu_MD, 1e-5
assert np.isclose(np.log(weights.sum()), log_trace(m_test), rtol=1e-9)
slope = kT * (log_trace(m_test + h) - log_trace(m_test - h)) / (2 * h * ring)
assert np.isclose(np.average(d_fraction, weights=weights), slope, rtol=1e-6)


def log_root(m, contrast, length):
    return np.log(max(abs(np.linalg.eigvals(
        site_matrix(m, contrast, length)))))


def disorder(mu, length):
    m = mu - mu_MD
    cov = 1 + kT / length * (log_root(m + h, Delta, length)
                             - log_root(m - h, Delta, length)) / (2 * h)
    unlike = 2 * kT / length * (log_root(m, Delta + h, length)
                                - log_root(m, Delta - h, length)) / (2 * h)
    return cov, unlike / (2 / 3)  # perfect 3x1 has 2/3 unlike contacts/site


mu_mid = (mu_1 + mu_2) / 2
thermal = {L: disorder(mu_mid, L) for L in (1, 3, 10)}
assert abs(thermal[10][0] - 4 / 3) < abs(thermal[1][0] - 4 / 3) + 1e-3
assert thermal[1][1] < thermal[3][1] < thermal[10][1] <= 1 + 1e-6

# Test 5: independent errors of the three free energies
sigma = 0.010
noisy = np.array([f_M, f_X, f_D]) + sigma * rng.normal(size=(200000, 3))
Delta_noisy = 3 * window_formula(noisy[:, 0], noisy[:, 1], noisy[:, 2])[0]
sigma_Delta = np.sqrt(14) * sigma
assert abs(Delta_noisy.std() / sigma_Delta - 1) < 0.01
share_positive = np.mean(Delta_noisy > 0)

# Gas equivalents: fugacity of H2, and silane pressure that stops etching
bar_in_torr = const.bar / const.torr
G_silane = 0.7


def balance_pressure(free_energy, n_h, mu):
    """Pressure (Torr) at which the molecule balances n_h surface H."""
    log_p = brentq(lambda x: free_energy + kT * x - n_h * mu, -200, 200)
    return bar_in_torr * np.exp(log_p)


h2 = [balance_pressure(0.0, 2, mu) for mu in (mu_1, mu_2)]
silane = [balance_pressure(G_silane, 4, mu) for mu in (mu_1, mu_2)]
assert np.isclose(h2[1] / h2[0], np.exp(9 * delta / kT), rtol=1e-6)
assert np.isclose(silane[1] / silane[0], (h2[1] / h2[0])**2, rtol=1e-6)

# Conversion to energy per area
a_si = 0.543
cell_area = a_si**2 / 2
delta_area = delta * const.e / (cell_area * 1e-18) * 1e3

print(f"temperature: {T:.0f} K;  kT: {kT:.4f} eV")
print(f"f_M (2x1 monohydride): {f_M:.3f} eV per 1x1 cell")
print(f"f_X (3x1 mixed): {f_X:.3f} eV per 1x1 cell")
print(f"f_D (1x1 dihydride): {f_D:.3f} eV per 1x1 cell")
print(f"chord value at coverage 4/3: {f_X + delta:.4f} eV per 1x1 cell")
print(f"delta: {delta:.4f} eV per 1x1 cell")
print(f"Delta = 3 delta: {Delta:.4f} eV per 3x1 cell")
print(f"silicon lattice constant (rough input): {a_si:.3f} nm")
print(f"1x1 cell area: {cell_area:.4f} nm2")
print(f"delta per area: {delta_area:.1f} mJ/m2")
print(f"mu_MD (2x1 and 1x1 equal): {mu_MD:.4f} eV")
print(f"mu_1 (2x1 to 3x1): {mu_1:.4f} eV")
print(f"mu_2 (3x1 to 1x1): {mu_2:.4f} eV")
print(f"window width: {mu_2 - mu_1:.4f} eV")
print(f"least margin below clean surface: {clean_margin:.3f} eV per cell")
print(f"H2 fugacity at mu_1: {h2[0]:.2e} Torr")
print(f"H2 fugacity at mu_2: {h2[1]:.2e} Torr")
print(f"counterexample f_X: {f_X_bad:.3f} eV; delta: {delta_bad:.4f} eV")
print(f"counterexample least excess of 3x1: {gap.min():.4f} eV per cell")
print(f"random triples with window: {seen[True]}; without: {seen[False]}")
print(f"row models with 3x1: {row_seen[True]}; without: {row_seen[False]}")
print(f"row model e_M: {e_M:.3f} eV; e_D: {e_D:.3f} eV")
print(f"row model eps_DD: {eps_DD:.3f} eV; eps_MM = eps_MD = 0 eV")
print(f"M/D boundary energy -Delta/2: {-Delta / 2:.4f} eV")
print(f"second-neighbour repulsion v: {v:.3f} eV")
print(f"with v, 5x1 window width: {width_5:.3f} eV")
print(f"with v, 3x1 window width: {width_3:.3f} eV")
print(f"with v, 4x1 window width: {width_4:.3f} eV")
print(f"window centre for disorder estimate: {mu_mid:.4f} eV")
for L, (cov, order) in thermal.items():
    print(f"strip L={L} cells: coverage {cov:.3f} H per Si, "
          f"unlike contacts / perfect 3x1 {order:.3f}")
print(f"error sigma in each f: {sigma:.3f} eV per cell")
print(f"resulting error in Delta: {sigma_Delta:.4f} eV")
print(f"share of error samples that keep 3x1: {share_positive:.3f}")
print(f"silane formation free energy (rough input): {G_silane:.1f} eV")
print(f"silane pressure balancing etching at mu_1: {silane[0]:.1e} Torr")
print(f"silane pressure balancing etching at mu_2: {silane[1]:.1e} Torr")
print("no test failed")
```

Output:

```
temperature: 400 K;  kT: 0.0345 eV
f_M (2x1 monohydride): -0.700 eV per 1x1 cell
f_X (3x1 mixed): -0.690 eV per 1x1 cell
f_D (1x1 dihydride): -0.600 eV per 1x1 cell
chord value at coverage 4/3: -0.6667 eV per 1x1 cell
delta: 0.0233 eV per 1x1 cell
Delta = 3 delta: 0.0700 eV per 3x1 cell
silicon lattice constant (rough input): 0.543 nm
1x1 cell area: 0.1474 nm2
delta per area: 25.4 mJ/m2
mu_MD (2x1 and 1x1 equal): 0.1000 eV
mu_1 (2x1 to 3x1): 0.0300 eV
mu_2 (3x1 to 1x1): 0.1350 eV
window width: 0.1050 eV
least margin below clean surface: 0.730 eV per cell
H2 fugacity at mu_1: 4.28e+03 Torr
H2 fugacity at mu_2: 1.89e+06 Torr
counterexample f_X: -0.660 eV; delta: -0.0067 eV
counterexample least excess of 3x1: 0.0067 eV per cell
random triples with window: 752; without: 746
row models with 3x1: 59; without: 85
row model e_M: -1.400 eV; e_D: -0.670 eV
row model eps_DD: 0.070 eV; eps_MM = eps_MD = 0 eV
M/D boundary energy -Delta/2: -0.0350 eV
second-neighbour repulsion v: 0.010 eV
with v, 5x1 window width: 0.025 eV
with v, 3x1 window width: 0.075 eV
with v, 4x1 window width: 0.020 eV
window centre for disorder estimate: 0.0825 eV
strip L=1 cells: coverage 1.350 H per Si, unlike contacts / perfect 3x1 0.741
strip L=3 cells: coverage 1.334 H per Si, unlike contacts / perfect 3x1 0.955
strip L=10 cells: coverage 1.333 H per Si, unlike contacts / perfect 3x1 1.000
error sigma in each f: 0.010 eV per cell
resulting error in Delta: 0.0374 eV
share of error samples that keep 3x1: 0.969
silane formation free energy (rough input): 0.7 eV
silane pressure balancing etching at mu_1: 3.7e-05 Torr
silane pressure balancing etching at mu_2: 7.2e+00 Torr
no test failed
```
